**Binned model parameters: bilinear interpolation in 1/L and 1/W, its continuity and its error**

A binned compact model divides the plane of channel length L and channel width W into rectangles, called bins, and gives each model parameter its own small set of coefficients in every bin. This section derives how four corner devices fix those coefficients, what is continuous across a bin boundary, and how far the interpolated parameter can depart from the function it represents. The result is applied to a model of a halo-implanted 65 nm nMOS transistor whose threshold voltage has a reverse short-channel peak.

**1. Premises and notation**

The reciprocal dimensions are

u = 1/L, v = 1/W,

with L and W finite and positive. A bin is the closed rectangle L₁ ≤ L ≤ L₂, W₁ ≤ W ≤ W₂, with L₁ < L₂ and W₁ < W₂. With uᵢ = 1/Lᵢ and vⱼ = 1/Wⱼ, the order is reversed: u₁ > u₂ and v₁ > v₂. The bin sizes in reciprocal dimensions are the positive quantities

h = u₁ − u₂, k = v₁ − v₂.

The premises are as follows.

(a) The parameter to be represented is a function T(u,v). Its corner values are Tᵢⱼ = T(uᵢ,vⱼ), where the first index refers to length and the second to width.

(b) Inside each bin the model uses

P = P₀ + P_L/L + P_W/W + P_P/(LW) = P₀ + P_L u + P_W v + P_P uv, (1)

with four constants per bin, chosen so that P equals T at the four corners.

(c) Two neighbouring bins share a whole edge, and they use the same values at its two end corners.

(d) For the error estimates, T has continuous second derivatives in u and in v on the closed bin.

The form (1) is bilinear: at fixed v it is a first-degree polynomial in u, and at fixed u it is one in v.

**2. Four corners fix four coefficients**

The corner conditions are four linear equations,

Tᵢⱼ = P₀ + P_L uᵢ + P_W vⱼ + P_P uᵢvⱼ, i, j = 1, 2.

Subtracting the equations for the two lengths at each width removes P₀ and P_W:

T₁₁ − T₂₁ = h (P_L + P_P v₁),
T₁₂ − T₂₂ = h (P_L + P_P v₂).

The difference of these two lines contains P_P alone, so that

P_P = (T₁₁ − T₂₁ − T₁₂ + T₂₂)/(hk). (2)

The first of the two lines then gives

P_L = (T₁₁ − T₂₁)/h − P_P v₁. (3)

Subtracting the equations for the two widths at length L₁ gives T₁₁ − T₁₂ = k (P_W + P_P u₁), hence

P_W = (T₁₁ − T₁₂)/k − P_P u₁. (4)

Finally, the equation at the corner (1,1) gives

P₀ = T₁₁ − P_L u₁ − P_W v₁ − P_P u₁v₁. (5)

Each coefficient has been forced by the corner conditions, so there is at most one solution. That a solution exists follows from the determinant of the system. With the equations in the order (1,1), (2,1), (1,2), (2,2) and the unknowns in the order P₀, P_L, P_W, P_P, the coefficient matrix is the Kronecker product of the two-by-two matrices with rows (1, vⱼ) and (1, uᵢ). Their determinants are −k and −h. The determinant of a Kronecker product of two such matrices is the product of the squares of their determinants, so

det = h²k². (6)

This is positive because L₁ ≠ L₂ and W₁ ≠ W₂. The four corner devices therefore determine P uniquely.

A second way of writing P makes the later steps short. Define

s = (u − u₂)/h, t = (v − v₂)/k.

Both lie between 0 and 1 in the bin. The expression

P = s t T₁₁ + (1 − s) t T₂₁ + s (1 − t) T₁₂ + (1 − s)(1 − t) T₂₂ (7)

is a polynomial of the form (1), because s is of first degree in u and t is of first degree in v. At each corner one weight equals 1 and the other three vanish, so (7) has the required corner values. By uniqueness, (7) and (1) are the same function. The weights are non-negative and sum to 1, so P inside a bin lies between the smallest and the largest of its four corner values.

**3. Continuity across a bin boundary**

Let bin A cover L₁ ≤ L ≤ L₂ and let bin B cover L₂ ≤ L ≤ L₃, over the same widths. Their common edge is L = L₂, or u = u₂.

In bin A this edge has s = 0, and (7) reduces to

P_A(u₂,v) = t T₂₁ + (1 − t) T₂₂.

In bin B the corner lengths are L₂ and L₃, so the weight s is replaced by (u − u₃)/(u₂ − u₃), with u₃ = 1/L₃. This weight is 1 on the common edge, and

P_B(u₂,v) = t T₂₁ + (1 − t) T₂₂.

The two functions agree for every W on the edge, although their coefficients may differ. The reason is that a first-degree polynomial in v is fixed by two values, and the bins share both. Since P_A and P_B coincide along the edge, their derivatives with respect to W along it coincide too. Exchanging the roles of length and width proves continuity across an edge of constant W. On a grid that satisfies premise (c), P is therefore continuous everywhere.

Premise (c) is needed. Suppose that bin B is divided at a width W_m between W₁ and W₂ while bin A is left whole. The B side then takes the value T(u₂,v_m) at that point, with v_m = 1/W_m, while the A side takes the value interpolated between T₂₁ and T₂₂. The parameter is discontinuous there unless these two values happen to agree.

**4. The jump of ∂P/∂L**

Fix W and let p₁, p₂, p₃ be the values of P at L₁, L₂, L₃. By (7) they are

pᵢ = t Tᵢ₁ + (1 − t) Tᵢ₂.

At this width P is of first degree in u within each bin, with slopes

σ_A = (p₁ − p₂)/(u₁ − u₂), σ_B = (p₂ − p₃)/(u₂ − u₃).

Since du/dL = −1/L² = −u², the derivative with respect to length is ∂P/∂L = −u² ∂P/∂u. Bin B lies on the side of larger L. The jump, defined as the value on the B side minus the value on the A side, is

J = −u₂²σ_B + u₂²σ_A = u₂² (σ_A − σ_B). (8)

The difference of slopes is zero if and only if the three points (uᵢ,pᵢ) lie on a straight line. Apart from that case, ∂P/∂L jumps at the common edge.

The jump can be related to the curvature of T. Take W at a corner width, where pᵢ = T(uᵢ,vⱼ). Let q(u) be the polynomial of degree at most two through the three points. Its constant second derivative is

q″ = 2 (σ_A − σ_B)/(u₁ − u₃).

The difference T − q vanishes at u₁, u₂ and u₃. By Rolle's theorem its first derivative vanishes at a point in each of the two intervals between them, and its second derivative vanishes at some ξ between those points. Hence q″ = T_uu(ξ,vⱼ), where T_uu denotes ∂²T/∂u² at fixed v, and

J = ½ u₂² (u₁ − u₃) T_uu(ξ,vⱼ). (9)

At an intermediate width each pᵢ is the average of its two corner values with weights t and 1 − t, and so is J. If T_uu is negative at both corner widths, J is negative along the whole edge.

There is a further consequence for a peak in L. At fixed W, ∂P/∂u does not depend on u inside a bin, so P is either monotonic in L or constant there. The largest value of P over a row of bins is therefore attained at a bin boundary, whatever the position of the maximum of T.

**5. Interpolation error**

Consider first one dimension. Let g(u) be T at fixed v, and let p(u) be the first-degree polynomial that equals g at u₁ and u₂. Choose a point u strictly between them and form the auxiliary function of y

φ(y) = g(y) − p(y) − κ (y − u₁)(y − u₂),

where the constant κ is chosen so that φ(u) = 0. Then φ vanishes at the three points u₂, u and u₁. Two applications of Rolle's theorem give a point ξ in the interval with φ″(ξ) = 0. Since p″ = 0, this means κ = ½ g″(ξ), and φ(u) = 0 becomes

g(u) − p(u) = ½ g″(ξ)(u − u₁)(u − u₂). (10)

With u = u₂ + sh, the product satisfies

|(u − u₁)(u − u₂)| = h² s(1 − s) ≤ h²/4,

because s(1 − s) has its maximum 1/4 at s = 1/2. Therefore

|g − p| ≤ (1/8) max|g″| (1/L₁ − 1/L₂)². (11)

The factor 1/8 cannot be reduced: for a quadratic g the second derivative is constant, and equality holds at the midpoint in u. Since the product in (10) is negative inside the bin, a g with g″ < 0 lies above its interpolant.

The second derivative in (11) is taken with respect to 1/L. If F(L) is the same parameter written as a function of L, then d/du = −L² d/dL. Applying this twice gives

g″ = L⁴ d²F/dL² + 2L³ dF/dL. (12)

For the two-dimensional bin, interpolate first in u and then in v:

T − P = {T(u,v) − s T(u₁,v) − (1 − s) T(u₂,v)}
+ s {T(u₁,v) − t T₁₁ − (1 − t) T₁₂}
+ (1 − s) {T(u₂,v) − t T₂₁ − (1 − t) T₂₂}.

The added terms cancel, and (7) gives the remainder. The first brace is a one-dimensional error in u. The other two are one-dimensional errors in v, averaged with non-negative weights that sum to 1. Applying (11) to each yields

|T − P| ≤ (1/8) (h² max|T_uu| + k² max|T_vv|), (13)

with maxima over the bin. If T is of first degree in v at each u, then T_vv = 0 and the length term alone remains.

**6. Illustration: halo-implanted 65 nm nMOS**

Take the parameter to be the threshold voltage at fixed drain and body bias. As a model transistor, assume

T = V₀ + a/L − D exp(−L/ℓ) + b/W + c/(LW). (14)

The term a/L represents the rise caused by the halo implants, and the exponential represents the short-channel roll-off. The assumed parameters are V₀ = 0.35 V, a = 5 V nm, D = 1.5 V, ℓ = 20 nm, b = 4 V nm and c = 100 V nm². The corner lengths are L₁ = 65 nm, L₂ = 130 nm and L₃ = 1000 nm, and the corner widths are W₁ = 200 nm and W₂ = 1000 nm. Bin A lies between L₁ and L₂, and bin B between L₂ and L₃.

Equation (14) gives the corner values:

At L₁: T₁₁ = 0.3965 V, T₁₂ = 0.3743 V.
At L₂: T₂₁ = 0.4101 V, T₂₂ = 0.3910 V.
At L₃: T₃₁ = 0.3755 V, T₃₂ = 0.3591 V.

Equations (2) to (5) then give the coefficients:

Bin A: P₀ = 0.4037 V, P_L = −2.27 V nm.
Bin B: P₀ = 0.3503 V, P_L = 4.66 V nm.

In both bins P_W = b and P_P = c, because the width-dependent terms of (14) already have the form (1).

*Continuity and slope.* At W = 400 nm both bins give P = 0.3981 V on the common edge L = L₂. The derivative ∂P/∂L there is 0.119 mV/nm on the A side and −0.291 mV/nm on the B side, so J = −0.410 mV/nm. Since P rises with L through bin A and falls through bin B, the binned threshold voltage peaks at L₂ = 130 nm.

*The peak of the model.* With x = L/ℓ, differentiating (14) at fixed W gives

∂T/∂L = (Dℓ/L²) [x² exp(−x) − ρ], ρ = (a + c/W)/(Dℓ).

The function x² exp(−x) decreases for x > 2, which holds at all lengths considered. At W = 400 nm the bracket is positive at L₁ and negative at L₂, so it changes sign once, and T has its maximum at L = 98.7 nm. Binning has moved the peak to the nearest boundary on its long-channel side.

*The error bound.* Writing the exponential in (14) as exp(−1/(ℓu)) and differentiating twice in u gives

T_uu = −Dℓ² x³(x − 2) exp(−x).

This is negative for x > 2, so T lies above P in bin A. The derivative of x³(x − 2) exp(−x) is −x²(x² − 6x + 6) exp(−x), which vanishes for positive x at 3 ± √3. The larger root lies inside bin A and the smaller one below it. The derivative changes there from positive to negative, so |T_uu| is largest at x = 3 + √3, where it equals 1530 V nm². Because T_vv = 0, the bound (13) for bin A is

|T − P| ≤ 11.3 mV.

The largest difference in the bin, found numerically from (14) and (7), is 10.5 mV, which respects the bound.

*Dividing the bin.* The midpoint of bin A in 1/L is at L = 2L₁L₂/(L₁ + L₂) = 86.7 nm. Corner devices at this length halve h in each part, while max|T_uu| in neither part exceeds its value in the whole bin. The error is then at most one quarter of the former bound, 2.83 mV. At W = 400 nm the new boundary value, 0.4009 V, exceeds those at L₁, L₂ and L₃, so the binned peak moves to 86.7 nm, closer to the peak of the model.